# The Oscillatory Boundary Layer Beside a Wafer in a Megasonic Bath: verification in Python

```python
"""Oscillatory shear layer beside a flat non-slip wafer in water.

Result under test: the velocity deficit decays as exp(-y/delta), with
delta = sqrt(2*nu/omega), so delta scales as omega**(-1/2).
  nu    : kinematic viscosity, stored as hbar*nu in eV angstrom^2
  omega : angular frequency, stored as hbar*omega in eV
  y     : distance from the wafer in angstrom
  c     : sound speed, stored as hbar*c in eV angstrom
Time is measured in hbar/eV. The outer tangential velocity has amplitude 1.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import solve_banded

nu = 0.066       # rough value for water at about 20 degrees C
sound = 0.0099   # rough value for water, 1.4% above that at 20 degrees C
drives = np.array([1e-9, 4e-9, 16e-9])
probe_height = 500.0


def thickness(omega):
    return np.sqrt(2 * nu / omega)


def simulate(omega, height=120000.0, cells=1200, periods=6, steps=400):
    """March the pressure-driven flow from rest; return its complex profile.

    The profile is taken over the last period. After six periods the start-up
    transient still lowers the fitted thickness by about 0.2%.
    """
    dy = height / cells
    dt = 2 * np.pi / (omega * steps)
    r = nu * dt / dy**2
    bands = np.zeros((3, cells))
    bands[0, 1:] = -r / 2
    bands[1] = 1 + r
    bands[2, :-1] = -r / 2
    bands[2, -2] = -r          # zero gradient at the far boundary
    u = np.zeros(cells)
    amplitude = np.zeros(cells, dtype=complex)
    for n in range(1, periods * steps + 1):
        below = np.concatenate(([0.0], u[:-1]))
        above = np.concatenate((u[1:], [u[-2]]))
        impulse = np.sin(omega * n * dt) - np.sin(omega * (n - 1) * dt)
        rhs = u + r / 2 * (below - 2 * u + above) + impulse
        u = solve_banded((1, 1), bands, rhs)
        if n > (periods - 1) * steps:
            amplitude += 2 / steps * u * np.exp(1j * omega * n * dt)
    y = np.arange(cells + 1) * dy
    # The outer flow sin(omega*t) has complex amplitude 1j.
    return y, np.concatenate(([0.0], amplitude / 1j))


# Time-dependent flow: thickness, profile and wall gradient
deltas = thickness(drives)
measured, gradients, leads, probe_speeds = [], [], [], []
one_percent_height = None
for omega, delta in zip(drives, deltas):
    y, profile = simulate(omega)
    deficit = np.abs(1 - profile)
    use = deficit > 0.05
    slope = np.polyfit(y[use], np.log(deficit[use]), 1)[0]
    measured.append(-1 / slope)
    predicted = 1 - np.exp(-(1 - 1j) * y / delta)
    assert np.max(np.abs(profile - predicted)) < 0.003
    dy = y[1] - y[0]
    gradient = (4 * profile[1] - profile[2]) / (2 * dy)
    gradients.append(abs(gradient))
    leads.append(-np.degrees(np.angle(gradient)))
    probe_speeds.append(np.interp(probe_height, y, np.abs(profile)))
    if omega == drives[1]:
        first = np.argmax(deficit < 0.01)
        logs = np.log(deficit[first - 1:first + 1])
        part = (logs[0] - np.log(0.01)) / (logs[0] - logs[1])
        one_percent_height = y[first - 1] + part * dy

measured = np.array(measured)
assert np.allclose(measured, deltas, rtol=0.01)
assert np.allclose(gradients, np.sqrt(2) / deltas, rtol=0.01)
assert np.allclose(leads, 45, atol=0.5)
assert abs(one_percent_height / (deltas[1] * np.log(100)) - 1) < 0.02
exponent = np.polyfit(np.log(drives), np.log(measured), 1)[0]
assert abs(exponent + 0.5) < 0.005

# Linear compressible flow in units where nu = omega = 1.
# Fields: C*(density change)/density, tangential and normal velocity,
# all varying as exp(i*k*x - i*t - K*y). B is 1/3 plus the ratio
# of bulk to shear viscosity.
K, k, C, B = sp.symbols("K k C B")
divergence = [0, sp.I * k, -K]
diagonal = -sp.I - (K**2 - k**2)
matrix = sp.Matrix([
    [-sp.I, C * divergence[1], C * divergence[2]],
    [sp.I * k * C, diagonal - B * sp.I * k * divergence[1],
     -B * sp.I * k * divergence[2]],
    [-K * C, B * K * divergence[1], diagonal + B * K * divergence[2]],
])
coefficients = sp.Poly(sp.expand(matrix.det()), K).all_coeffs()
coefficient_values = sp.lambdify((k, C, B), coefficients, "numpy")
matrix_values = sp.lambdify((K, k, C, B), matrix, "numpy")


def squared_decay(kx, speed, bulk):
    """Squared decay constants: sound first, shear second."""
    values = np.array(coefficient_values(kx, speed, bulk), dtype=complex)
    assert len(values) == 5
    roots = np.roots(values[::2])
    return roots[np.argsort(np.abs(roots))]


def mode(decay, kx, speed, bulk):
    values = np.array(matrix_values(decay, kx, speed, bulk), dtype=complex)
    return np.linalg.svd(values)[2][-1].conj()


def reflected_flow(angle, speed, bulk, heights):
    """Tangential velocity: total profile and sound part at the wall."""
    kx = np.sin(angle) / speed
    roots = squared_decay(kx, speed, bulk)
    sound_decay, shear_decay = np.sqrt(roots)
    decays = np.array([-sound_decay, sound_decay, shear_decay])
    modes = np.array([mode(d, kx, speed, bulk) for d in decays])
    others = np.linalg.solve(modes[1:, 1:].T, -modes[0, 1:])
    weights = np.concatenate(([1.0], others))
    tangential = weights * modes[:, 1]
    total = np.exp(-np.outer(heights, decays)) @ tangential
    return total, tangential[0] + tangential[1]


omega0, delta0 = drives[1], deltas[1]
speed0 = sound / np.sqrt(nu * omega0)
heights = np.linspace(0, 5 * np.sqrt(2), 200)
layer = 1 - np.exp(-(1 - 1j) * heights / np.sqrt(2))
deviations = []
for bulk in (1 / 3, 3.0):
    total, outer = reflected_flow(np.pi / 4, speed0, bulk, heights)
    deviations.append(np.max(np.abs(total / outer - layer)))
    total, outer = reflected_flow(0.0, speed0, bulk, heights)
    assert np.max(np.abs(total)) < 1e-9
    kx = 0.2 / np.sqrt(2)      # k*delta = 0.2 makes the correction visible
    shear_squared = squared_decay(kx, speed0, bulk)[1]
    assert abs(shear_squared - (kx**2 - 1j)) < 1e-8
    ratio = 1 / (np.sqrt(shear_squared).real * np.sqrt(2))
    assert abs(ratio - (1 - 0.2**2 / 4)) < 5e-4
assert max(deviations) < 1e-3

# Conversion of the main result, checked by a separate SI calculation
hbar_ev = constants.hbar / constants.e
frequency = omega0 / (2 * np.pi * hbar_ev)
nu_si = nu * constants.angstrom**2 / hbar_ev
delta_si = np.sqrt(nu_si / (np.pi * frequency))
assert np.isclose(delta_si, delta0 * constants.angstrom, rtol=1e-12)

wavelength = 2 * np.pi * sound / omega0
correction = (omega0 / sound * delta0)**2 / 4
print(f"Rough water input hbar*nu: {nu:.3f} eV angstrom^2")
print(f"Rough water input hbar*c: {sound:.4f} eV angstrom")
print(f"Prefactor sqrt(2*hbar*nu): {np.sqrt(2*nu):.4f} eV^0.5 angstrom")
for i, omega in enumerate(drives):
    print(f"Drive quantum hbar*omega: {omega:.1e} eV")
    print(f"  delta, formula: {deltas[i]:.0f} angstrom")
    print(f"  delta, simulation: {measured[i]:.0f} angstrom")
    print(f"  wall gradient/U, formula: {np.sqrt(2)/deltas[i]:.3e} 1/angstrom")
    print(f"  wall gradient/U, simulation: {gradients[i]:.3e} 1/angstrom")
    print(f"  wall shear phase lead, simulation: {leads[i]:.2f} degrees")
    speed = abs(1 - np.exp(-(1 - 1j) * probe_height / deltas[i]))
    print(f"  speed/U at {probe_height:.0f} angstrom, formula: {speed:.4f}")
    print(f"  same speed/U, simulation: {probe_speeds[i]:.4f}")
print(f"Fitted frequency exponent, simulation: {exponent:.4f}")
print(f"Thickness ratio for fourfold frequency: {measured[1]/measured[0]:.4f}")
print(f"Middle drive, 1% deficit height, formula: {delta0*np.log(100):.0f} angstrom")
print(f"Middle drive, 1% deficit height, simulation: {one_percent_height:.0f} angstrom")
print(f"Middle drive, sound wavelength: {wavelength:.3e} angstrom")
print(f"Middle drive, delta/wavelength: {delta0/wavelength:.2e}")
print(f"Middle drive, largest finite-k thickness correction: {correction:.2e} (relative)")
print(f"Compressible profile deviation at 45 deg: {max(deviations):.2e} of U")
print(f"Middle drive, converted frequency: {frequency/1e6:.3f} MHz")
print(f"Middle drive, converted delta: {delta_si*1e6:.3f} micrometre")
prefactor = delta_si * 1e6 * np.sqrt(frequency / 1e6)
print(f"Converted scaling prefactor: {prefactor:.3f} micrometre MHz^0.5")
print("every check passed")
```

Printed output:

```
Rough water input hbar*nu: 0.066 eV angstrom^2
Rough water input hbar*c: 0.0099 eV angstrom
Prefactor sqrt(2*hbar*nu): 0.3633 eV^0.5 angstrom
Drive quantum hbar*omega: 1.0e-09 eV
  delta, formula: 11489 angstrom
  delta, simulation: 11468 angstrom
  wall gradient/U, formula: 1.231e-04 1/angstrom
  wall gradient/U, simulation: 1.231e-04 1/angstrom
  wall shear phase lead, simulation: 45.00 degrees
  speed/U at 500 angstrom, formula: 0.0602
  same speed/U, simulation: 0.0602
Drive quantum hbar*omega: 4.0e-09 eV
  delta, formula: 5745 angstrom
  delta, simulation: 5732 angstrom
  wall gradient/U, formula: 2.462e-04 1/angstrom
  wall gradient/U, simulation: 2.462e-04 1/angstrom
  wall shear phase lead, simulation: 44.99 degrees
  speed/U at 500 angstrom, formula: 0.1178
  same speed/U, simulation: 0.1178
Drive quantum hbar*omega: 1.6e-08 eV
  delta, formula: 2872 angstrom
  delta, simulation: 2866 angstrom
  wall gradient/U, formula: 4.924e-04 1/angstrom
  wall gradient/U, simulation: 4.923e-04 1/angstrom
  wall shear phase lead, simulation: 44.95 degrees
  speed/U at 500 angstrom, formula: 0.2257
  same speed/U, simulation: 0.2256
Fitted frequency exponent, simulation: -0.5001
Thickness ratio for fourfold frequency: 0.4999
Middle drive, 1% deficit height, formula: 26455 angstrom
Middle drive, 1% deficit height, simulation: 26444 angstrom
Middle drive, sound wavelength: 1.555e+07 angstrom
Middle drive, delta/wavelength: 3.69e-04
Middle drive, largest finite-k thickness correction: 1.35e-06 (relative)
Compressible profile deviation at 45 deg: 4.09e-05 of U
Middle drive, converted frequency: 0.967 MHz
Middle drive, converted delta: 0.574 micrometre
Converted scaling prefactor: 0.565 micrometre MHz^0.5
every check passed
```
